# Oxide scaling activation energy: fixed oxygen pressure versus fixed H2O/H2 ratio: test program

```python
# RESULT UNDER TEST
# A monoxide scale grows by doubly charged cation vacancies and holes, taken
# as dilute and non-interacting apart from charge neutrality.
# Its apparent activation energy at fixed r = p(H2O)/p(H2) exceeds that at
# fixed oxygen pressure p by (Hw/3)/(1-x), x = (p_diss/p)**(1/6), where Hw is
# the enthalpy of H2O -> H2 + 1/2 O2. Far above dissociation this is Hw/3.
# Symbols: k = parabolic constant in X**2 = 2 k t; y = vacancies per cation
# site; D_V = vacancy diffusivity; K_V = constant of 1/2 O2 = O_O + V'' + 2h.
# Energies are in eV, temperatures in K, pressures in bar, k in cm2/s.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_bvp

KB = sc.k / sc.e
CM_TO_K = sc.h * sc.c * 100 / sc.k

# Rough molecular data: masses in u, wavenumbers in 1/cm, energy in eV.
WATER_D0 = 2.48
H2_VIB, O2_VIB, H2O_VIB = [4200.0], [1560.0], [3700.0, 1600.0, 3800.0]
H2_B, O2_B, H2O_ABC = 59.0, 1.44, (28.0, 14.5, 9.3)

# Rough MnO thermochemistry and round defect parameters.
H_OX, S_OX = 4.0, 0.76e-3       # MnO -> Mn + 1/2 O2
H_UP, S_UP = 2.4, 1.3e-3        # Mn3O4 -> 3 MnO + 1/2 O2
H_V, K_V0 = 0.6, 0.2
H_M, D_V0 = 1.4, 0.01
T0, R0 = 1273.0, 100.0


def molecule(T, mass, vib, rot, electronic=1):
    """Log partition function at 1 bar and thermal enthalpy in eV."""
    m = mass * sc.atomic_mass
    lnq = 1.5 * np.log(2 * np.pi * m * sc.k * T / sc.h**2)
    lnq += np.log(sc.k * T / 1e5) + np.log(electronic)
    enthalpy = 2.5 * KB * T
    for wave in vib:
        theta = wave * CM_TO_K
        lnq -= np.log1p(-np.exp(-theta / T))
        enthalpy += KB * theta / np.expm1(theta / T)
    if isinstance(rot, tuple):
        a, b, c = [v * CM_TO_K for v in rot]
        lnq += np.log(np.sqrt(np.pi * T**3 / (a * b * c)) / 2)
        enthalpy += 1.5 * KB * T
    else:
        j = np.arange(250)
        level = rot * CM_TO_K * j * (j + 1)
        weight = (2 * j + 1) * np.exp(-level / T)
        lnq += np.log(weight.sum() / 2)
        enthalpy += KB * (level * weight).sum() / weight.sum()
    return lnq, enthalpy


def water(T):
    """Log equilibrium constant and enthalpy of water dissociation."""
    qh, hh = molecule(T, 2.016, H2_VIB, H2_B)
    qo, ho = molecule(T, 31.998, O2_VIB, O2_B, 3)
    qw, hw = molecule(T, 18.015, H2O_VIB, H2O_ABC)
    return qh + qo / 2 - qw - WATER_D0 / (KB * T), WATER_D0 + hh + ho / 2 - hw


def lnp_gas(T, r):
    return 2 * (water(T)[0] + np.log(r))


def lnp_diss(T):
    return -2 * (H_OX - T * S_OX) / (KB * T)


def lnp_upper(T):
    return -2 * (H_UP - T * S_UP) / (KB * T)


def vacancy_diffusivity(T):
    return D_V0 * np.exp(-H_M / (KB * T))


def defects(T, lnp, bind=-np.inf, gap=np.inf, frenkel=np.inf, donor=0.0):
    """Solve charge balance; return all mobile cation defects per site."""
    lnp = np.asarray(lnp, float)
    source = K_V0 * np.exp(-H_V / (KB * T) + lnp / 2)
    trap = np.exp(bind / (KB * T))
    pair = np.exp(-gap / (KB * T))
    fren = np.exp(-frenkel / (KB * T))
    low, high = np.full(lnp.shape, -45.0), np.full(lnp.shape, 6.0)
    for _ in range(65):
        mid = (low + high) / 2
        hole = np.exp(mid)
        v2 = source / hole**2
        v1 = v2 * hole * trap
        inter = fren / v2
        charge = hole + 2 * inter + donor - 2 * v2 - v1 - pair / hole
        high = np.where(charge > 0, mid, high)
        low = np.where(charge > 0, low, mid)
    return v2 + v1 + inter


def wagner_rate(T, lnp, **model):
    grid = np.linspace(lnp_diss(T), lnp, 1201)
    density = defects(T, grid, **model)
    return vacancy_diffusivity(T) * simpson(density, x=grid) / 2


def slope_energy(rate_of_T, T, dT=1.0):
    a, b = T - dT, T + dT
    return -KB * np.log(rate_of_T(b) / rate_of_T(a)) / (1 / b - 1 / a)


def energies(T, r, **model):
    """Apparent energies at fixed p and fixed r, both meeting at T."""
    fixed = lnp_gas(T, r)
    ep = slope_energy(lambda t: wagner_rate(t, fixed, **model), T)
    er = slope_energy(lambda t: wagner_rate(t, lnp_gas(t, r), **model), T)
    return ep, er


def ambipolar_factor(ratio):
    """Vacancy flux from Poisson and Nernst-Planck, D_V and length = 1."""
    lam2 = 1e-5

    def rhs(x, s, q):
        c, h, g = s
        return np.vstack([-q[0] + 2 * c * g,
                          -2 * q[0] / ratio - h * g,
                          -(h - 2 * c) / lam2])

    def ends(a, b, q):
        return np.array([a[0] - 1, a[1] - 2, b[0] - 0.1, b[1] - 0.2])

    x = np.linspace(0, 1, 801)
    c = 1 - 0.9 * x
    sol = solve_bvp(rhs, ends, x, np.vstack([c, 2 * c, 0.9 / c]),
                    p=[2.7], tol=1e-4, max_nodes=20000)
    assert sol.success, sol.message
    return sol.p[0] / 0.9


# Water equilibrium: van't Hoff slope against summed thermal enthalpies.
for T in (1173.0, T0, 1373.0):
    slope = slope_energy(lambda t: np.exp(water(t)[0]), T)
    assert abs(slope - water(T)[1]) < 1e-5

# The field multiplies the vacancy diffusivity; neutrality is not imposed.
D_V = vacancy_diffusivity(T0)
hole_mobility = 0.01
hole_ratio = hole_mobility * KB * T0 / D_V
factors = {}
for ratio in (10.0, hole_ratio):
    factors[ratio] = ambipolar_factor(ratio)
    assert abs(factors[ratio] / (3 / (1 + 2 / ratio)) - 1) < 1e-3

# Closed vacancy fraction and rate against charge balance and quadrature.
lnp0 = lnp_gas(T0, R0)
K_V = K_V0 * np.exp(-H_V / (KB * T0))
y_gas = (K_V / 4)**(1 / 3) * np.exp(lnp0 / 6)
x0 = np.exp((lnp_diss(T0) - lnp0) / 6)
k0 = 3 * D_V * y_gas * (1 - x0)
assert abs(defects(T0, lnp0) / y_gas - 1) < 1e-9
assert abs(wagner_rate(T0, lnp0) / k0 - 1) < 1e-7

# Local activation energies, from near dissociation to far above it.
Hw = water(T0)[1]
rows = []
for r in (1e-3, 1.0, R0):
    x = np.exp((lnp_diss(T0) - lnp_gas(T0, r)) / 6)
    ep, er = energies(T0, r)
    expected_ep = H_M + H_V / 3 - H_OX / 3 * x / (1 - x)
    assert abs(ep - expected_ep) < 1e-4
    assert abs(er - ep - Hw / 3 / (1 - x)) < 1e-4
    rows.append((r, x, ep, er))
ep0, er0 = rows[-1][2:]
gap0 = er0 - ep0
assert abs(gap0 / (Hw / 3) - 1) < 0.01

# Singly charged vacancies must give one half instead of one third.
es, fs = energies(T0, R0, bind=2.0)
single_gap = fs - es
assert abs(single_gap / (Hw / 2) - 1) < 2e-3

# Neglected defects, with rough energies and a rough proton content.
# A vacancy binds at most one hole, in a single state. Protons are immobile,
# evenly spread and equally many in both series.
models = {
    "singly charged vacancies": dict(bind=0.4),
    "electrons, interstitials": dict(gap=2.4, frenkel=3.0),
    "protons 1e-4 per site": dict(donor=1e-4),
    "all three together": dict(bind=0.4, gap=2.4, frenkel=3.0, donor=1e-4),
}
shifts = {}
for name, model in models.items():
    a, b = energies(T0, R0, **model)
    general = (Hw * vacancy_diffusivity(T0) * defects(T0, lnp0, **model)
               / wagner_rate(T0, lnp0, **model))
    assert abs(b - a - general) < 2e-4
    shifts[name] = b - a - gap0

# Arrhenius fits over the experimental range.
temps = np.linspace(1173, 1373, 5)
kp = np.array([wagner_rate(t, lnp0) for t in temps])
kr = np.array([wagner_rate(t, lnp_gas(t, R0)) for t in temps])
fit_p = -KB * np.polyfit(1 / temps, np.log(kp), 1)[0]
fit_r = -KB * np.polyfit(1 / temps, np.log(kr), 1)[0]
assert abs((fit_r - fit_p) / (Hw / 3) - 1) < 0.02
for t in temps:
    for lp in (lnp0, lnp_gas(t, R0)):
        assert lnp_diss(t) < lp < lnp_upper(t)

# Hydrogen build-up outside the scale after ten hours.
thickness = np.sqrt(2 * k0 * 36000)
molar_volume, gas_layer, gas_diff = 13.0, 0.5, 5.0
oxygen_flux = k0 / thickness / molar_volume
extra_h2 = oxygen_flux * gas_layer / gas_diff
bulk_h2 = 1e5 / (1 + R0) / (sc.R * T0) * 1e-6
h2_shift = extra_h2 / bulk_h2
p_h2 = 1 / (1 + R0)
ratio_shift = 2 * np.exp(lnp0) / p_h2

print(f"Reference temperature: {T0:.0f} K; H2O/H2 ratio: {R0:.0f}")
print(f"Input water dissociation energy at 0 K: {WATER_D0:.2f} eV")
print(f"Input MnO dissociation: H {H_OX:.1f} eV, S {S_OX:.2e} eV/K")
print(f"Input Mn3O4 reduction: H {H_UP:.1f} eV, S {S_UP:.2e} eV/K")
print(f"Input vacancy formation: H_V {H_V:.1f} eV, prefactor {K_V0:.1f}")
print(f"Input migration: H_m {H_M:.1f} eV, prefactor {D_V0:.2f} cm2/s")
print(f"Water constant K_w: {np.exp(water(T0)[0]):.3e} bar^0.5")
for T in (1173.0, T0, 1373.0):
    print(f"H_w at {T:.0f} K: {water(T)[1]:.4f} eV")
print(f"H_w/3 at reference: {Hw/3:.4f} eV = {Hw/3*sc.e*sc.N_A/1e3:.1f} kJ/mol")
print(f"Oxygen pressure: {np.exp(lnp0):.3e} bar")
print(f"MnO dissociation pressure: {np.exp(lnp_diss(T0)):.3e} bar")
print(f"x at reference: {x0:.5f}")
print(f"K_V: {K_V:.3e} bar^-0.5; D_V: {D_V:.3e} cm2/s")
print(f"Vacancy fraction at gas side: {y_gas:.3e}")
print(f"Parabolic constant k: {k0:.3e} cm2/s")
print(f"Thickness after 10 h: {thickness*1e4:.1f} um")
for r, x, ep, er in rows:
    print(f"r={r:g}: x={x:.4f}, E_p={ep:.4f}, E_r={er:.4f}, "
          f"gap={er-ep:.4f} eV")
print(f"Singly charged vacancy gap: {single_gap:.4f} eV; H_w/2: {Hw/2:.4f} eV")
for i in (0, 2, 4):
    print(f"T={temps[i]:.0f} K: k fixed p {kp[i]:.3e}, "
          f"fixed r {kr[i]:.3e} cm2/s")
    print(f"  p at fixed r {np.exp(lnp_gas(temps[i], R0)):.2e}, "
          f"Mn3O4 limit {np.exp(lnp_upper(temps[i])):.2e} bar")
print(f"Fitted E: fixed p {fit_p:.4f}, fixed r {fit_r:.4f} eV")
print(f"Fitted gap: {fit_r-fit_p:.4f} eV")
print("Inputs: V' binding 0.4, electronic gap 2.4, Frenkel 3.0 eV")
for name, shift in shifts.items():
    print(f"Gap shift, {name}: {shift:+.4f} eV")
print(f"Flux factor at D_h/D_V=10: {factors[10.0]:.4f}")
print(f"Input hole mobility: {hole_mobility:.2f} cm2/Vs")
print(f"Example D_h/D_V: {hole_ratio:.2e}; factor {factors[hole_ratio]:.4f}")
print(f"Finite hole mobility, relative loss of k: {2/hole_ratio:.1e}")
print(f"Inputs: oxide {molar_volume:.0f} cm3/mol, gas layer {gas_layer:.1f} cm")
print(f"Input hydrogen gas diffusivity: {gas_diff:.0f} cm2/s")
print(f"Surface hydrogen rise at 10 h: {100*h2_shift:.3f} percent")
print(f"Ratio change by water dissociation: {ratio_shift:.1e} (relative)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Reference temperature: 1273 K; H2O/H2 ratio: 100
Input water dissociation energy at 0 K: 2.48 eV
Input MnO dissociation: H 4.0 eV, S 7.60e-04 eV/K
Input Mn3O4 reduction: H 2.4 eV, S 1.30e-03 eV/K
Input vacancy formation: H_V 0.6 eV, prefactor 0.2
Input migration: H_m 1.4 eV, prefactor 0.01 cm2/s
Water constant K_w: 5.175e-08 bar^0.5
H_w at 1173 K: 2.5818 eV
H_w at 1273 K: 2.5867 eV
H_w at 1373 K: 2.5910 eV
H_w/3 at reference: 0.8622 eV = 83.2 kJ/mol
Oxygen pressure: 2.678e-11 bar
MnO dissociation pressure: 9.742e-25 bar
x at reference: 0.00576
K_V: 8.426e-04 bar^-0.5; D_V: 2.867e-08 cm2/s
Vacancy fraction at gas side: 1.029e-03
Parabolic constant k: 8.801e-11 cm2/s
Thickness after 10 h: 25.2 um
r=0.001: x=0.2672, E_p=1.1139, E_r=2.2905, gap=1.1766 eV
r=1: x=0.0267, E_p=1.5634, E_r=2.4493, gap=0.8859 eV
r=100: x=0.0058, E_p=1.5923, E_r=2.4595, gap=0.8672 eV
Singly charged vacancy gap: 1.2939 eV; H_w/2: 1.2933 eV
T=1173 K: k fixed p 2.548e-11, fixed r 1.302e-11 cm2/s
  p at fixed r 4.82e-13, Mn3O4 limit 3.02e-08 bar
T=1273 K: k fixed p 8.801e-11, fixed r 8.801e-11 cm2/s
  p at fixed r 2.68e-11, Mn3O4 limit 1.26e-06 bar
T=1373 K: k fixed p 2.525e-10, fixed r 4.506e-10 cm2/s
  p at fixed r 8.33e-10, Mn3O4 limit 3.05e-05 bar
Fitted E: fixed p 1.5919, fixed r 2.4594 eV
Fitted gap: 0.8676 eV
Inputs: V' binding 0.4, electronic gap 2.4, Frenkel 3.0 eV
Gap shift, singly charged vacancies: +0.0218 eV
Gap shift, electrons, interstitials: +0.0052 eV
Gap shift, protons 1e-4 per site: -0.1151 eV
Gap shift, all three together: -0.0804 eV
Flux factor at D_h/D_V=10: 2.5002
Input hole mobility: 0.01 cm2/Vs
Example D_h/D_V: 3.83e+04; factor 3.0003
Finite hole mobility, relative loss of k: 5.2e-05
Inputs: oxide 13 cm3/mol, gas layer 0.5 cm
Input hydrogen gas diffusivity: 5 cm2/s
Surface hydrogen rise at 10 h: 0.288 percent
Ratio change by water dissociation: 5.4e-09 (relative)
ALL CHECKS PASSED
```
